# Switched Polarization and Remanence from a PUND Measurement: a numerical check

```python
"""PUND reduction tested on a simulated ferroelectric capacitor.

Result under test: the charge of a switching pulse (Q_P) minus that of an
equal nonswitching pulse (Q_U) is the difference of the two zero-field
polarizations, P_plus - P_minus. For symmetric states the remanence is half.
The capacitor is a set of Preisach relays (each with an upper and a lower
switching field) plus a linear dielectric and an ohmic leakage.
Fields: MV/cm. Polarization and charge per area: microcoulomb/cm^2 (uC/cm^2).
"""
import numpy as np
from scipy.constants import epsilon_0

Q_SWITCH, Q_NONSWITCH = 70.0, 20.0
AMPLITUDE = 4.0                    # MV/cm
RAMP, HOLD = 1e-6, 8e-6            # s, each ramp and the flat top
SIGMA = 6e-8                       # S/cm


def make_relays(bias=0.0):
    """Midpoint grid of relays: upper fields, lower fields, weights."""
    n = 60
    coercive = 0.1 + (np.arange(n) + 0.5) * 1.8 / n
    offset = -1.0 + (np.arange(n) + 0.5) * 2.0 / n
    c, o = np.meshgrid(coercive, offset)
    weight = np.exp(-0.5 * ((c - 1.0) / 0.3)**2 - 0.5 * (o / 0.4)**2)
    return o + bias + c, o + bias - c, weight / weight.sum()


def apply_field(state, relays, field):
    upper, lower, _ = relays
    return np.where(field >= upper, 1.0,
                    np.where(field <= lower, -1.0, state))


def pund(relays, p_sat, eps_r, sigma=SIGMA, amp=AMPLITUDE, idle=0.0):
    """Charges of pulses P, U, N, D at the pulse top and after the pulse."""
    weight = relays[2]
    state = -np.ones_like(weight)
    top_charges, end_charges = [], []
    # one conditioning pulse, one preset pulse, then P, U, N, D
    for sign in (1, -1, 1, 1, -1, -1):
        field = sign * amp
        before = p_sat * np.sum(weight * state)
        state = apply_field(state, relays, field)
        top = p_sat * np.sum(weight * state)
        dielectric = epsilon_0 * eps_r * field * 1e8 * 100
        current = sigma * field * 1e6 * 1e6          # uA/cm^2
        top_charges.append(top - before + dielectric
                           + current * (RAMP / 2 + HOLD))
        state = apply_field(state, relays, 0.0)
        end = p_sat * np.sum(weight * state)
        end_charges.append(end - before + current * (RAMP + HOLD))
        if idle > 0:                                 # partial back-switching
            state = apply_field(state, relays, -sign * idle)
            state = apply_field(state, relays, 0.0)
    return np.array(top_charges[2:]), np.array(end_charges[2:])


def loop_remanences(relays, p_sat):
    """Zero-field polarizations read from a finely swept major loop."""
    half = np.arange(500, -501, -1) / 100.0
    state = np.ones_like(relays[2])
    found = []
    for sweep in (half, half[::-1]):
        for field in sweep:
            state = apply_field(state, relays, field)
            if field == 0.0:
                found.append(p_sat * np.sum(relays[2] * state))
    return found[0], found[1]


# Reduction of the given data
delta_p = Q_SWITCH - Q_NONSWITCH
p_r = delta_p / 2

# Find the model capacitor that returns the given pulse charges
relays = make_relays()
upper, lower, weight = relays
base = pund(relays, 0.0, 0.0)[0][:2]
per_sat = pund(relays, 1.0, 0.0)[0][:2] - base
per_eps = pund(relays, 0.0, 1.0)[0][:2] - base
p_sat, eps_r = np.linalg.solve(np.column_stack([per_sat, per_eps]),
                               np.array([Q_SWITCH, Q_NONSWITCH]) - base)
assert p_sat > 0 and eps_r > 1
top_q, end_q = pund(relays, p_sat, eps_r)
assert np.allclose(top_q[:2], [Q_SWITCH, Q_NONSWITCH], atol=1e-8)

# The separately swept loop must show the remanence inferred from the pulses
loop_plus, loop_minus = loop_remanences(relays, p_sat)
assert abs(loop_plus - p_r) < 1e-8 and abs(loop_minus + p_r) < 1e-8
assert abs(end_q[0] - end_q[1] - delta_p) < 1e-8
assert p_sat > p_r + 0.1           # remanence is not saturation

# Half the sum is top polarization plus dielectric and leakage charge
dielectric_q = epsilon_0 * eps_r * AMPLITUDE * 1e8 * 100
leak_q = SIGMA * AMPLITUDE * 1e12 * (RAMP / 2 + HOLD)
half_sum = (Q_SWITCH + Q_NONSWITCH) / 2
assert abs(half_sum - (p_sat + dielectric_q + leak_q)) < 1e-8
back_q = 2 * p_sat * np.sum(weight[lower > 0])
assert abs(back_q + dielectric_q + leak_q - Q_NONSWITCH) < 1e-8

# Other dielectric and leakage parts change the charges, not the difference
other_q = pund(relays, p_sat, 2 * eps_r, sigma=3 * SIGMA)[0]
assert other_q[0] > Q_SWITCH + 1
assert abs(other_q[0] - other_q[1] - delta_p) < 1e-8

# Built-in bias: unequal remanences
BIAS = 0.4
biased = make_relays(BIAS)
bq = pund(biased, p_sat, eps_r)[0]
b_plus, b_minus = loop_remanences(biased, p_sat)
b_half = (bq[0] - bq[1]) / 2
assert abs(b_plus + b_minus) > 0.5
assert abs(2 * b_half - (b_plus - b_minus)) < 1e-8
assert abs((abs(bq[2]) - abs(bq[3])) - 2 * b_half) < 1e-8
asymmetry = abs(bq[2]) - bq[0]
assert abs(asymmetry - (b_plus + b_minus)) < 1e-8

# Relaxation between pulses, against a direct sum over the relay plane
IDLE = 0.5
rq = pund(relays, p_sat, eps_r, idle=IDLE)[0]
relaxed = (rq[0] - rq[1]) / 2
stays_up = (lower < -IDLE) | (upper < 0)
survives = p_sat * (2 * np.sum(weight[stays_up]) - 1)
assert abs(relaxed - survives) < 1e-8 and relaxed < p_r - 0.1

# Weak pulses: only relays switched both ways and stable at zero field count
WEAK = 1.2
wq = pund(relays, p_sat, eps_r, amp=WEAK)[0]
weak_half = (wq[0] - wq[1]) / 2
both_ways = (upper <= WEAK) & (lower >= -WEAK) & (upper > 0) & (lower < 0)
assert abs(weak_half - p_sat * np.sum(weight[both_ways])) < 1e-8
assert weak_half < 0.9 * p_r

U = "uC/cm^2"
print(f"Given switching charge Q_P: {Q_SWITCH:.1f} {U}")
print(f"Given nonswitching charge Q_U: {Q_NONSWITCH:.1f} {U}")
print(f"Switched polarization: {delta_p:.1f} {U} = {delta_p/100:.2f} C/m^2")
print(f"Remanence, symmetric states: {p_r:.1f} {U} = {p_r/100:.2f} C/m^2")
print(f"Half the sum of the charges: {half_sum:.1f} {U}")
print(f"Half of Q_P alone (wrong remanence): {Q_SWITCH/2:.1f} {U}")
print("MODEL CAPACITOR")
print(f"Pulse amplitude: {AMPLITUDE:.1f} MV/cm")
print(f"Each ramp: {RAMP*1e6:.1f} us; flat top: {HOLD*1e6:.1f} us")
print(f"Leakage conductivity: {SIGMA:.1e} S/cm")
print(f"Solved saturation polarization: {p_sat:.2f} {U}")
print(f"Solved relative permittivity: {eps_r:.1f} (no unit)")
print(f"Simulated Q_P, Q_U at top: {top_q[0]:.2f}, {top_q[1]:.2f} {U}")
print(f"Simulated Q_P, Q_U after pulse: {end_q[0]:.2f}, {end_q[1]:.2f} {U}")
print(f"Loop remanences: {loop_plus:.2f}, {loop_minus:.2f} {U}")
print(f"Part of Q_U, relays that switch back: {back_q:.2f} {U}")
print(f"Part of Q_U, linear dielectric: {dielectric_q:.2f} {U}")
print(f"Part of Q_U, leakage: {leak_q:.2f} {U}")
print("DOUBLE PERMITTIVITY, TRIPLE LEAKAGE")
print(f"Q_P, Q_U: {other_q[0]:.2f}, {other_q[1]:.2f} {U}")
print(f"Difference: {other_q[0]-other_q[1]:.2f} {U}")
print(f"BUILT-IN BIAS: switching fields shifted by +{BIAS:.1f} MV/cm")
print(f"Q_P, Q_U: {bq[0]:.2f}, {bq[1]:.2f} {U}")
print(f"Q_N, Q_D: {bq[2]:.2f}, {bq[3]:.2f} {U}")
print(f"Loop remanences: {b_plus:.2f}, {b_minus:.2f} {U}")
print(f"Half of Q_P - Q_U: {b_half:.2f} {U}")
print(f"|Q_N| - Q_P: {asymmetry:.2f} {U}")
print("RELAXATION AND WEAK PULSES (no bias)")
print(f"Opposing field between pulses: {IDLE:.1f} MV/cm")
print(f"Half difference after relaxation: {relaxed:.2f} {U}")
print(f"Weak pulse amplitude: {WEAK:.1f} MV/cm")
print(f"Half difference with weak pulses: {weak_half:.2f} {U}")
print("finished without a failed check")
```

Printed output:

```
Given switching charge Q_P: 70.0 uC/cm^2
Given nonswitching charge Q_U: 20.0 uC/cm^2
Switched polarization: 50.0 uC/cm^2 = 0.50 C/m^2
Remanence, symmetric states: 25.0 uC/cm^2 = 0.25 C/m^2
Half the sum of the charges: 45.0 uC/cm^2
Half of Q_P alone (wrong remanence): 35.0 uC/cm^2
MODEL CAPACITOR
Pulse amplitude: 4.0 MV/cm
Each ramp: 1.0 us; flat top: 8.0 us
Leakage conductivity: 6.0e-08 S/cm
Solved saturation polarization: 25.95 uC/cm^2
Solved relative permittivity: 48.0 (no unit)
Simulated Q_P, Q_U at top: 70.00, 20.00 uC/cm^2
Simulated Q_P, Q_U after pulse: 52.16, 2.16 uC/cm^2
Loop remanences: 25.00, -25.00 uC/cm^2
Part of Q_U, relays that switch back: 0.95 uC/cm^2
Part of Q_U, linear dielectric: 17.01 uC/cm^2
Part of Q_U, leakage: 2.04 uC/cm^2
DOUBLE PERMITTIVITY, TRIPLE LEAKAGE
Q_P, Q_U: 91.09, 41.09 uC/cm^2
Difference: 50.00 uC/cm^2
BUILT-IN BIAS: switching fields shifted by +0.4 MV/cm
Q_P, Q_U: 70.89, 24.74 uC/cm^2
Q_N, Q_D: -65.26, -19.11 uC/cm^2
Loop remanences: 20.26, -25.89 uC/cm^2
Half of Q_P - Q_U: 23.07 uC/cm^2
|Q_N| - Q_P: -5.63 uC/cm^2
RELAXATION AND WEAK PULSES (no bias)
Opposing field between pulses: 0.5 MV/cm
Half difference after relaxation: 18.00 uC/cm^2
Weak pulse amplitude: 1.2 MV/cm
Half difference with weak pulses: 9.87 uC/cm^2
finished without a failed check
```
